# Kohlrausch's voltage-temperature relation and thermal breakdown of a slab: a program that tests the result

```python
"""
Kohlrausch voltage-temperature relation for a slab with both faces at T0:
    V^2 = 8 * integral from T0 to Tm of kappa(T)/sigma(T) dT
V: voltage, Tm: highest temperature in the steady state,
kappa: thermal conductivity, sigma: electrical conductivity.
The relation is compared with numerical solutions of the heat and charge
equations, both steady (boundary-value problem) and time-dependent.
SI units throughout; activation energy W is quoted in eV.
"""
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.special import expi

T0 = 300.0            # face temperature, K
kappa0 = 1.0          # thermal conductivity at T0, W/(m K)
sigma0 = 1.0e-6       # electrical conductivity at T0, S/m
W_eV = 0.5            # activation energy, eV
thickness = 0.01      # m
heat_capacity = 2e6   # J/(m^3 K)
T_ceiling = 500.0     # highest tolerable temperature, K
theta = W_eV * e_charge / k_B   # activation temperature, K


def kappa(T):
    return kappa0 * T0 / T


def sigma(T):
    return sigma0 * np.exp(-theta * (1.0 / T - 1.0 / T0))


def ratio_integral(Ta, Tb):
    """Integral of kappa/sigma from Ta to Tb, in V^2."""
    return quad(lambda T: kappa(T) / sigma(T), Ta, Tb,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def voltage(Tm):
    return np.sqrt(8.0 * ratio_integral(T0, Tm))


def current_density(Tm, d):
    """J = (2/d) int kappa dT/|phi|; T = Tm - (Tm-T0) y^2 removes the
    integrable singularity at Tm."""
    span = Tm - T0

    def integrand(y):
        T = Tm - span * y * y
        phi = np.sqrt(2.0 * ratio_integral(T, Tm))
        return kappa(T) * 2.0 * span * y / phi
    return 2.0 / d * quad(integrand, 0, 1, epsrel=1e-8, limit=200)[0]


def steady_slab(V, T_right=T0, side_loss=0.0, kap=kappa, sig=sigma):
    """Solve the steady equations at prescribed voltage.
    Scaled unknowns over s = x/d: T/T0, kappa*dT/dx*d/(kappa0*T0), phi/V;
    unknown parameter: J*d/(sigma0*V). side_loss in W/(m^3 K)."""
    s = np.linspace(0, 1, 101)
    y = np.array([1 + 0.05 * s * (1 - s), 0.05 * (1 - 2 * s), 1 - s])
    p = np.array([1.0])
    for V_now in V * np.linspace(0.25, 1.0, 4):
        def rhs(s_, y_, p_):
            T = y_[0] * T0
            joule = (p_[0] * sigma0 * V_now) ** 2 / sig(T)
            loss = side_loss * thickness ** 2 * (T - T0)
            return np.array([y_[1] * kappa0 / kap(T),
                             (loss - joule) / (kappa0 * T0),
                             -p_[0] * sigma0 / sig(T)])

        def faces(ya, yb, p_):
            return np.array([ya[0] - 1, yb[0] - T_right / T0,
                             ya[2] - 1, yb[2]])
        sol = solve_bvp(rhs, faces, s, y, p=p, tol=1e-8, max_nodes=20000)
        assert sol.success, sol.message
        s, y, p = sol.x, sol.y, sol.p
    s_hot = brentq(lambda z: sol.sol(z)[1], 0.0, 1.0)
    hot = sol.sol(s_hot)
    return dict(sol=sol, s_hot=s_hot, Tm=hot[0] * T0, phi_hot=hot[2] * V,
                J=p[0] * sigma0 * V / thickness,
                flux=sol.sol(0.0)[1] * kappa0 * T0 / thickness)


def heat_in_time(V, d, cells=101):
    """Switch V on across a cold slab; stop at the ceiling temperature."""
    face = 0.5 * d * (1 - np.cos(np.pi * np.arange(cells + 1) / cells))
    width = np.diff(face)
    centre = 0.5 * (face[1:] + face[:-1])
    gaps = np.diff(np.concatenate(([0.0], centre, [d])))

    def rhs(t, T):
        full = np.concatenate(([T0], T, [T0]))
        flow = kappa(0.5 * (full[1:] + full[:-1])) * np.diff(full) / gaps
        J = V / np.sum(width / sigma(T))
        return (np.diff(flow) / width + J * J / sigma(T)) / heat_capacity

    def ceiling(t, T):
        return np.max(T) - T_ceiling
    ceiling.terminal = True
    t_end = 50 * heat_capacity * d * d / kappa0
    run = solve_ivp(rhs, (0, t_end), np.full(cells, T0), method="BDF",
                    rtol=1e-6, atol=1e-6, events=ceiling)
    assert run.success, run.message
    return run.t[-1], np.max(run.y[:, -1]), run.status == 1


V_break = voltage(T_ceiling)

# Main relation, local potential relation, face flux and current
V_test = 0.9 * V_break
slab = steady_slab(V_test)
V2_formula = 8 * ratio_integral(T0, slab["Tm"])
assert abs(V2_formula / V_test ** 2 - 1) < 1e-5
assert abs(slab["phi_hot"] / V_test - 0.5) < 1e-5
for s_probe in (0.1, 0.25, 0.8):
    T_probe, _, phi_probe = slab["sol"].sol(s_probe)
    phi_squared = (phi_probe * V_test - slab["phi_hot"]) ** 2
    local = 2 * ratio_integral(T_probe * T0, slab["Tm"])
    assert abs(phi_squared / local - 1) < 1e-4
assert abs(slab["flux"] / (slab["J"] * V_test / 2) - 1) < 1e-5
J_formula = current_density(slab["Tm"], thickness)
assert abs(J_formula / slab["J"] - 1) < 1e-5

# Unequal face temperatures: two different square roots, not the factor 8
T_warm = 310.0
V_uneq = 0.7 * V_break
uneq = steady_slab(V_uneq, T_right=T_warm)
V_two_roots = (np.sqrt(2 * ratio_integral(T0, uneq["Tm"]))
               + np.sqrt(2 * ratio_integral(T_warm, uneq["Tm"])))
assert abs(V_two_roots / V_uneq - 1) < 1e-5
assert abs(voltage(uneq["Tm"]) / V_uneq - 1) > 0.01

# Side loss: the same Tm then needs a larger voltage than the relation gives
G_side = 2.0e4
lossy = steady_slab(V_test, side_loss=G_side)
loss_ratio = V_test / voltage(lossy["Tm"])
assert loss_ratio > 1.01

# Exponential conductivity with constant kappa: finite limiting voltage
a_exp = theta / T0 ** 2
V_limit = np.sqrt(8 * kappa0 / (sigma0 * a_exp))
expo = steady_slab(0.9 * V_limit, kap=lambda T: kappa0 + 0 * T,
                   sig=lambda T: sigma0 * np.exp(a_exp * (T - T0)))
Tm_exp = T0 - np.log(1 - 0.9 ** 2) / a_exp
assert abs(expo["Tm"] - Tm_exp) < 1e-3

# Closed form of the Arrhenius integral with kappa proportional to 1/T
z0, zc = theta / T0, theta / T_ceiling
closed = kappa0 * T0 / sigma0 * np.exp(-z0) * (expi(z0) - expi(zc))
assert abs(closed / ratio_integral(T0, T_ceiling) - 1) < 1e-8
assert abs(V_limit / V_break - 1) < 0.05

# Time-dependent heating below and above the breakdown voltage
V_low, V_high = 0.95 * V_break, 1.05 * V_break
_, Tm_low, hit_low = heat_in_time(V_low, thickness)
_, Tm_thick, hit_thick = heat_in_time(V_low, 2 * thickness)
t_run, _, hit_high = heat_in_time(V_high, thickness)
Tm_predicted = brentq(lambda T: voltage(T) - V_low, T0 + 1, T_ceiling)
assert not hit_low and not hit_thick and hit_high
# finite-volume grid error sets this tolerance
assert abs(voltage(Tm_low) / V_low - 1) < 1e-3
assert abs(Tm_low - Tm_thick) < 0.02

print(f"Face temperature T0 = {T0:.0f} K")
print(f"Thickness d = {thickness * 100:.0f} cm")
print(f"kappa(T0) = {kappa0:.1f} W/(m K), sigma(T0) = {sigma0:.1e} S/m")
print(f"Activation energy W = {W_eV:.2f} eV, W/kB = {theta:.1f} K")
print(f"W/(kB T0) = {z0:.3f}")
print(f"Heat capacity = {heat_capacity:.1e} J/(m^3 K)")
print(f"Ceiling temperature = {T_ceiling:.0f} K")
print("Steady states: Tm (K), integral (V^2), V (kV), J (A/m^2)")
for Tm in (310.0, 320.0, 350.0, 400.0, 500.0, 1000.0):
    print(f"  {Tm:6.0f}  {ratio_integral(T0, Tm):.4e}  "
          f"{voltage(Tm) / 1e3:.4f}  {current_density(Tm, thickness):.4g}")
print(f"Breakdown voltage V(500 K) = {V_break / 1e3:.3f} kV")
print(f"Mean field at breakdown = {V_break / thickness / 1e6:.3f} MV/m")
print(f"Exponential coefficient a = W/(kB T0^2) = {a_exp:.5f} 1/K")
print(f"Exponential-law limiting voltage = {V_limit / 1e3:.3f} kV")
print("Boundary-value solution at 0.90 of breakdown voltage:")
print(f"  V = {V_test / 1e3:.4f} kV, Tm = {slab['Tm']:.3f} K")
print(f"  V from relation at this Tm = {np.sqrt(V2_formula) / 1e3:.4f} kV")
print(f"  J solved = {slab['J']:.5f}, formula = {J_formula:.5f} A/m^2")
print(f"  heat flux out of each face = {slab['flux']:.1f} W/m^2")
print(f"Unequal faces {T0:.0f} K and {T_warm:.0f} K, interior maximum:")
print(f"  V = {V_uneq / 1e3:.4f} kV, Tm = {uneq['Tm']:.3f} K")
print(f"  two-root formula = {V_two_roots / 1e3:.4f} kV")
print(f"  equal-face formula = {voltage(uneq['Tm']) / 1e3:.4f} kV")
print(f"Side loss {G_side:.1e} W/(m^3 K) at V = {V_test / 1e3:.4f} kV:")
print(f"  Tm = {lossy['Tm']:.3f} K, V / V(relation) = {loss_ratio:.4f}")
print("Cold slab heated in time (grid error of a few percent in the time):")
print(f"  V = {V_low / 1e3:.3f} kV settles at Tm = {Tm_low:.2f} K")
print(f"  relation predicts Tm = {Tm_predicted:.2f} K")
print(f"  doubled thickness settles at Tm = {Tm_thick:.2f} K")
print(f"  V = {V_high / 1e3:.3f} kV reaches ceiling after {t_run:.0f} s")
print("PASS")
```

Printed output:

```
Face temperature T0 = 300 K
Thickness d = 1 cm
kappa(T0) = 1.0 W/(m K), sigma(T0) = 1.0e-06 S/m
Activation energy W = 0.50 eV, W/kB = 5802.3 K
W/(kB T0) = 19.341
Heat capacity = 2.0e+06 J/(m^3 K)
Ceiling temperature = 500 K
Steady states: Tm (K), integral (V^2), V (kV), J (A/m^2)
     310  7.3058e+06  7.6450  1.151
     320  1.1164e+07  9.4505  2.061
     350  1.5192e+07  11.0242  6.127
     400  1.6235e+07  11.3965  20.46
     500  1.6400e+07  11.4543  100.3
    1000  1.6413e+07  11.4587  2481
Breakdown voltage V(500 K) = 11.454 kV
Mean field at breakdown = 1.145 MV/m
Exponential coefficient a = W/(kB T0^2) = 0.06447 1/K
Exponential-law limiting voltage = 11.140 kV
Boundary-value solution at 0.90 of breakdown voltage:
  V = 10.3089 kV, Tm = 330.017 K
  V from relation at this Tm = 10.3089 kV
  J solved = 3.15438, formula = 3.15438 A/m^2
  heat flux out of each face = 16259.1 W/m^2
Unequal faces 300 K and 310 K, interior maximum:
  V = 8.0180 kV, Tm = 323.746 K
  two-root formula = 8.0180 kV
  equal-face formula = 9.8404 kV
Side loss 2.0e+04 W/(m^3 K) at V = 10.3089 kV:
  Tm = 319.604 K, V / V(relation) = 1.0964
Cold slab heated in time (grid error of a few percent in the time):
  V = 10.882 kV settles at Tm = 344.04 K
  relation predicts Tm = 343.85 K
  doubled thickness settles at Tm = 344.04 K
  V = 12.027 kV reaches ceiling after 198 s
PASS
```
